\section*{Statistical error of a trap free energy from random telegraph noise}

\section{Question}

I am working on an exercise about random telegraph noise in a silicon nMOSFET. One trap in the SiO$_2$ captures and emits a channel electron, so the drain current jumps between two levels. I am given 400 independent, exponentially distributed dwells in each level, at 300 K. I must show that the trap free energy relative to the Fermi level, inferred from the two mean dwell times, has a statistical error near 1.8 meV.

I know that the ratio of the mean times is a Boltzmann factor. I also reasoned that 400 events give a relative error of $1/\sqrt{400}=5\,\%$, and 5\,\% of $kT$ is 1.3 meV, not 1.8 meV. Three things bother me:

\begin{enumerate}
\item Where does the missing factor come from?
\item The exercise never gives the dwell times. How can the error be known without them?
\item The free energy is a logarithm of measured quantities. Is the usual error propagation good enough, or does the logarithm introduce a bias?
\end{enumerate}

I would also like to know whether 1.8 meV is a realistic accuracy for an actual transistor.

\section{Answer}

Your 1.3 meV is the contribution of one level. The free energy needs the mean dwell in both levels, and their independent errors add in squares.

\subsection{From dwell times to free energy}

Let $\tau_c$ be the mean dwell with the trap empty, which is the mean time to capture, and $\tau_e$ the mean dwell with the trap filled, the mean time to emission. Over many cycles the trap is filled for a fraction $P_f=\tau_e/(\tau_c+\tau_e)$ of the time and empty for $P_0=\tau_c/(\tau_c+\tau_e)$. Hence
\begin{equation}
\frac{P_f}{P_0}=\frac{\tau_e}{\tau_c}.
\end{equation}

Suppose the trap exchanges electrons with one reservoir, the channel, which is in local equilibrium with Fermi level $E_F$. Define $\Delta G$ as the free energy of the filled trap, minus that of the empty trap, minus $E_F$. The last term accounts for the electron taken from the reservoir. Equilibrium then requires $P_f/P_0=e^{-\Delta G/kT}$, where $k$ is Boltzmann's constant. Equating the two ratios and taking the logarithm gives
\begin{equation}
\Delta G=kT\ln\frac{\tau_c}{\tau_e}.
\label{eq:dg}
\end{equation}
The sign makes sense: a trap that is mostly empty has $\tau_c>\tau_e$ and $\Delta G>0$.

This free energy is not quite the level energy. If the filled trap has two spin orientations of energy $E_T$ and the empty trap has one state, then
\begin{equation}
e^{-\Delta G/kT}=2e^{-(E_T-E_F)/kT}
\quad\Longrightarrow\quad
\Delta G=E_T-E_F-kT\ln 2 .
\end{equation}

Equation (\ref{eq:dg}) does not need a dilute electron gas. Consider a channel state of energy $E$, occupied with probability $f$. Emission into it needs a vacancy and capture from it needs an electron, which contributes the ratio $(1-f)/f=e^{(E-E_F)/kT}$. Detailed balance of the transition itself contributes $e^{(E_T-E)/kT}$. In the product $E$ cancels, leaving $e^{(E_T-E_F)/kT}$ for every channel state. The empty trap can accept either spin, which doubles capture and gives the factor 2 above.

\subsection{The error of one mean dwell}

A constant escape rate $1/\tau$ gives the dwell density $p(t)=e^{-t/\tau}/\tau$. Its first two moments are
\begin{align}
\langle t\rangle&=\int_0^\infty \frac{t}{\tau}e^{-t/\tau}\,dt=\tau,\\
\langle t^2\rangle&=\int_0^\infty \frac{t^2}{\tau}e^{-t/\tau}\,dt=2\tau^2 ,
\end{align}
so the variance is $2\tau^2-\tau^2=\tau^2$. The standard deviation of one dwell equals its mean.

Let $m$ be the average of $N$ independent dwells. The variance of their sum is $N\tau^2$, and dividing the sum by $N$ divides the variance by $N^2$:
\begin{equation}
\operatorname{Var}(m)=\frac{\tau^2}{N},
\qquad
\frac{\sigma_m}{\tau}=\frac{1}{\sqrt N}.
\end{equation}
For $N=400$ this is your 5\,\%. The relative error does not contain $\tau$, and this is why the exercise need not give the dwell times.

\subsection{Combining the two levels}

The estimate of the free energy uses the measured means $m_c$ and $m_e$:
\begin{equation}
\widehat{\Delta G}=kT\left(\ln m_c-\ln m_e\right).
\end{equation}
A small change $\delta m$ changes $\ln m$ by $\delta m/m$. To first order, therefore, the deviation of the estimate is
\begin{equation}
\delta\widehat{\Delta G}=kT\left(\frac{\delta m_c}{\tau_c}-\frac{\delta m_e}{\tau_e}\right).
\end{equation}
Squaring and averaging gives two squared terms and a cross term. The cross term vanishes because the dwells in the two levels are independent. The minus sign disappears in the squares, and
\begin{equation}
\sigma_G^2=(kT)^2\left(\frac1N+\frac1N\right),
\qquad
\sigma_G=kT\sqrt{\frac2N}.
\label{eq:simple}
\end{equation}

At 300 K, $kT=25.852$ meV, so
\begin{equation}
\sigma_G=25.852\ \text{meV}\times\sqrt{\frac{2}{400}}=1.83\ \text{meV}.
\end{equation}
One level alone gives $25.852/20=1.29$ meV; the missing factor is $\sqrt2$.

\subsection{Does the logarithm spoil this?}

The full distribution can be handled without linearizing. Let $x=\sum_i t_i/\tau$ be the sum of $N$ dwells in units of their mean. Its density is
\begin{equation}
g_N(x)=\frac{x^{N-1}e^{-x}}{\Gamma(N)} .
\end{equation}
This is true for $N=1$. Adding one more dwell gives
\begin{equation}
\int_0^x \frac{y^{N-1}e^{-y}}{\Gamma(N)}\,e^{-(x-y)}dy
=\frac{e^{-x}}{\Gamma(N)}\,\frac{x^N}{N}
=\frac{x^Ne^{-x}}{\Gamma(N+1)},
\end{equation}
so it holds for every $N$ by induction. Consequently
\begin{equation}
\langle e^{s\ln x}\rangle=\langle x^s\rangle
=\int_0^\infty\frac{x^{N+s-1}e^{-x}}{\Gamma(N)}dx
=\frac{\Gamma(N+s)}{\Gamma(N)} .
\end{equation}
The logarithm of this average generates the cumulants of $\ln x$: its first derivative at $s=0$ is the mean and its second derivative is the variance. To find the latter, use Euler's product,
\begin{equation}
\Gamma(z)=\lim_{n\to\infty}\frac{n!\,n^z}{z(z+1)\cdots(z+n)} .
\end{equation}
In $\ln\Gamma(z)$ the terms $\ln n!$ and $z\ln n$ have no second derivative, while each $-\ln(z+k)$ contributes $1/(z+k)^2$. Thus
\begin{equation}
\operatorname{Var}(\ln x)=\psi_1(N)=\sum_{k=0}^{\infty}\frac{1}{(N+k)^2}.
\end{equation}
Since $m=\tau x/N$, the logarithms of $m$ and $x$ differ by a constant and have the same variance. The two levels add:
\begin{equation}
\sigma_G=kT\sqrt{2\psi_1(N)} .
\label{eq:exact}
\end{equation}

To compare with (\ref{eq:simple}), bound the sum by integrals of the decreasing function $1/y^2$. Each term exceeds the integral over the unit interval to its right, so $\psi_1(N)>\int_N^\infty dy/y^2=1/N$. Each term with $k\ge1$ is less than the integral over the interval to its left, so those terms together are below $1/N$. Restoring the term $k=0$,
\begin{equation}
\frac1N<\psi_1(N)<\frac1N+\frac1{N^2}.
\end{equation}
For $N=400$, (\ref{eq:exact}) gives 1.8292 meV against 1.8280 meV from the linear formula. In the opposite limit, $N=1$, the sum is $\pi^2/6$ and the error is $\pi kT/\sqrt3\approx1.81\,kT$, whereas the linear formula would give $1.41\,kT$. Linearization is poor for a single dwell and entirely adequate for 400.

The logarithm does bias each level. Writing $m=\tau(1+u)$ and $\ln(1+u)\approx u-u^2/2$, with $\langle u\rangle=0$ and $\langle u^2\rangle=1/N$, the mean of $\ln(m/\tau)$ is about $-1/(2N)=-0.00125$. But the exact mean of $\ln(m/\tau)$ depends on $N$ alone. With equal $N$ it is the same for both levels and cancels in the difference, so $\widehat{\Delta G}$ is unbiased.

A test with 20\,000 simulated experiments, each with 400 dwells per level, gave a spread of 1.816 meV. It lies 0.7\,\% below the prediction, where the sampling error of such a spread is about 0.5\,\%. The average deviation from the true value was 0.002 meV, with a sampling error of 0.013 meV.

\subsection{A record with numbers}

Take $\tau_c=20$ ms and $\tau_e=8$ ms. The true free energy is $25.852\ln(2.5)=23.69$ meV, and 400 cycles take on average $400\times28\ \text{ms}=11.2$ s. One simulated record gave $m_c=20.581$ ms and $m_e=7.379$ ms, hence
\begin{equation}
\widehat{\Delta G}=25.852\,\ln\frac{20.581}{7.379}\ \text{meV}=26.5\ \text{meV}.
\end{equation}
You would report $26.5\pm1.8$ meV. The estimate is 2.83 meV too high, or 1.5 standard deviations. The empty mean came out 2.9\,\% long and the filled mean 7.8\,\% short, and both deviations raise the ratio.

The 1.8 meV is one standard deviation, not a limit. A 95\,\% interval has a half-width of $1.96\times1.829=3.6$ meV, which contains the true value here. The $F$ distribution with $2N$ and $2N$ degrees of freedom, which describes the ratio $(m_c/\tau_c)/(m_e/\tau_e)$, gives the same half-width to the digits quoted.

For a desired error $\sigma_G$, inverting (\ref{eq:simple}) gives $N\approx2(kT/\sigma_G)^2$. An error of 1 meV needs about 1340 dwells per level. The expected recording time is
\begin{equation}
N(\tau_c+\tau_e)\approx2\left(\frac{kT}{\sigma_G}\right)^2(\tau_c+\tau_e),
\end{equation}
or about 37 s here. So the dwell times do not affect the error at fixed $N$, but they do set how long you must wait. If $\tau_e$ is held fixed, the waiting time grows as $1+e^{\Delta G/kT}$, and a trap several $kT$ above the Fermi level becomes expensive to measure.

\subsection{What a real transistor adds}

Place the trap 1.5 nm deep in a 5 nm oxide, at a field of 2 MV/cm. Millisecond dwells and a depth of one or two nanometres are ordinary for such traps; 5 nm is thick for a modern logic transistor. The errors below are systematic, so recording more dwells does not reduce them.

\textbf{Which Fermi level?} The Fermi level in (\ref{eq:dg}) is the local one beside the trap. With a drain bias of 20 mV and a uniform channel, it lies 10 meV below the source value at mid-channel. Using the source as reference would therefore shift the result by 10 meV, more than five times the statistical error.

\textbf{Which energy?} Reading $\Delta G$ as $E_T-E_F$ omits $kT\ln2=17.9$ meV, if the spin degeneracies are those assumed above.

\textbf{Gate voltage.} At depth $x$ in an oxide of thickness $t$, the trap feels a fraction $x/t$ of a change in oxide voltage. In strong inversion, with the surface potential taken as pinned, the whole gate-voltage change appears across the oxide. Here $x/t=0.30$, so an offset of 2 mV moves $\Delta G$ by 0.6 meV, and 6.1 mV moves it by one statistical standard deviation. Pinning is an approximation: the surface potential still rises slightly with gate voltage, and the trap feels that rise in full. At this oxide field a classical estimate raises the fraction from 0.30 to about 0.34 for a channel doping of $10^{17}$ cm$^{-3}$ and 0.40 for $10^{18}$ cm$^{-3}$. Quantum confinement of the channel electrons, left out of this estimate, raises it by a few hundredths more. In a thinner oxide $x/t$ is larger at the same depth.

\textbf{Temperature.} If the ratio of dwell times is held fixed, a 1 K error in the $T$ used for the conversion changes the result by $\Delta G/T\times1\ \text{K}=0.08$ meV. At 400 K, with the same $N$, the statistical error itself rises to 2.44 meV.

\textbf{Missed dwells.} Suppose dwells shorter than a dead time $d$ go unseen, so that their neighbours merge. A recorded empty period starts with an empty dwell longer than $d$. An exponential dwell has no memory, so the mean length of this first dwell is $d+\tau_c$. The next filled dwell is long enough to end the period with probability $p=e^{-d/\tau_e}$. Otherwise it is absorbed, and another empty dwell of mean $\tau_c$ follows. The mean number of absorbed filled dwells is $(1-p)/p$. Their mean length $s$ follows from $\tau_e=(1-p)s+p(d+\tau_e)$, which gives $s=\tau_e-pd/(1-p)$. The recorded mean is then
\begin{align}
\tau_c'&=d+\tau_c+\frac{1-p}{p}\left(\tau_c+\tau_e-\frac{pd}{1-p}\right)\nonumber\\
&=\tau_c+\frac{1-p}{p}(\tau_c+\tau_e)
=(\tau_c+\tau_e)e^{d/\tau_e}-\tau_e ,
\end{align}
and $\tau_e'$ follows by exchanging the labels. With $a=1/\tau_c+1/\tau_e$, expansion to second order gives
\begin{equation}
\frac{\tau_c'}{\tau_c}\approx1+ad+\frac{ad^2}{2\tau_e},
\qquad
\frac{\tau_e'}{\tau_e}\approx1+ad+\frac{ad^2}{2\tau_c}.
\end{equation}
The first-order terms are equal and cancel in the ratio. What remains is
\begin{equation}
\delta(\Delta G)\approx kT\,\frac{d^2}{2}\left(\frac1{\tau_e^2}-\frac1{\tau_c^2}\right).
\end{equation}
For $d=0.1$ ms this is 0.0017 meV. Even for $d=2$ ms, where the full formulas give recorded means of 27.95 and 10.94 ms, about 40\,\% too long, the free energy shifts by only 0.55 meV. A simulated telegraph signal with that dead time gave 27.93 and 10.94 ms. These small shifts belong to an idealised rule that drops short dwells but times every remaining edge exactly. A real low-pass filter followed by a threshold also delays the edges, and unless the threshold sits midway between the levels it delays rising and falling edges differently, which shifts $\Delta G$ in first order in $d$. Take a single-pole filter of time constant $d/\ln2$ and measure the threshold from the empty level. The shift is about $-0.26$ meV for $d=0.1$ ms with the threshold at 0.4 of the step. For $d=2$ ms it is about 1.4 meV with a centred threshold and 3.4 meV at 0.55 of the step.

\textbf{Exchange with the gate.} Appreciable exchange with a second reservoir at a different Fermi level would invalidate (\ref{eq:dg}), and the biased gate is such a reservoir. With a rough barrier of 3.1 eV and a rough tunnelling mass of 0.42 electron masses, the WKB exponents are 17.1 from trap to channel and 36.3 from trap to gate. The tunnelling factors alone make the gate path weaker by a factor of about $4\times10^{-9}$. Thermal activation of the transitions favours emission into the lower-lying gate states and can raise this ratio by several orders of magnitude. The lower-lying states are also harder to reach, because an electron at lower energy meets a higher barrier. In a rough estimate with relaxation energies of 0.5 to 2 eV, and with the tunnelling factor taken at the energy of the final state, the ratio is at most about $10^{-4}$. On that estimate the gate path can be neglected here. The conclusion rests on the choice of tunnelling energy: with the factor taken at the trap level instead, the ratio is about $10^{-3}$ for a relaxation energy of 1 eV and 0.04 to 0.1 for 2 eV, where the shift of $\Delta G$ would be comparable to the statistical error.

The statistical formula also fails if the dwells are not exponential, for instance when a filled trap has several internal states with different escape rates and switches only slowly between them. For independent dwells whose standard deviations are $c_c\tau_c$ and $c_e\tau_e$, the same linear propagation gives
\begin{equation}
\sigma_G\approx kT\sqrt{\frac{c_c^2+c_e^2}{N}} .
\end{equation}
With $c_c=1$ and $c_e=1.5$, the error for 400 dwells becomes 2.3 meV. If the internal state survives from one cycle to the next, successive dwells are correlated and the error is larger still: for two equally likely states giving the same $c_e=1.5$ but switching once in ten cycles on average, it is about 3.8 meV. It is therefore worth plotting both dwell histograms, and checking for correlation between successive dwells, before quoting 1.8 meV.

So 1.8 meV is a realistic statistical precision for an 11-second record of this trap. The dwell ratio gives the free energy relative to the local Fermi level without your having to know that level. To refer the result to the source, or to assign it to a particular gate voltage, you must also know the local Fermi level or the gate voltage well enough. The numerical output below lists most of the values used here; the others follow from the formulas above, except for the separate estimates of the surface-potential correction, of the filter and threshold, of thermal activation toward the gate and of correlated dwells.

\section*{Computed results}
\begin{verbatim}
Temperature: 300 K
Thermal energy kT: 25.852 meV
Dwells per level N: 400
Relative error of one mean dwell: 5.00 %
Error from one level, kT/sqrt(N): 1.293 meV
Error, kT sqrt(2/N): 1.8280 meV
psi1(N): 0.00250313
Variance of ln(mean), quadrature: 0.00250313
Mean of ln(mean/tau), each level: -0.001251
Error, kT sqrt(2 psi1(N)): 1.8292 meV
Simulated experiments: 20000
Error from simulation: 1.8155 meV
Bias from simulation: 0.0024 meV
95 % half-width, F distribution: 3.585 meV
95 % half-width, 1.96 sigma: 3.585 meV
Simulated coverage of F interval: 95.12 %
N for 1 meV error, 2 (kT/meV)^2: 1336.7
Chosen tau_c: 20.0 ms
Chosen tau_e: 8.0 ms
True DeltaG: 23.69 meV
DeltaG from microscopic rates: 23.69 meV
Expected record length: 11.2 s
Record mean, empty level: 20.581 ms
Record mean, filled level: 7.379 ms
Record estimate of DeltaG: 26.52 meV
Record estimate minus truth: 2.83 meV
Trap depth: 1.5 nm
Oxide thickness: 5.0 nm
Oxide field: 2.0 MV/cm
Drain bias: 20 mV
Source-to-trap Fermi level shift: 10.0 meV
Spin term kT ln 2: 17.92 meV
Depth fraction x/t: 0.30
Gate-voltage offset: 2.0 mV
Shift from gate offset: 0.60 meV
Gate offset equal to one sigma: 6.1 mV
Temperature error: 1.0 K
Shift from temperature error: 0.079 meV
Statistical error at 400 K, same N: 2.44 meV
Dead time: 0.1 ms
Shift from missed dwells: 0.00168 meV
Same, leading formula: 0.00170 meV
Test dead time: 2.0 ms
Recorded empty mean, formula: 27.95 ms
Recorded empty mean, simulation: 27.93 ms
Recorded filled mean, formula: 10.94 ms
Recorded filled mean, simulation: 10.94 ms
Shift at test dead time: 0.55 meV
Rough oxide barrier: 3.1 eV
Rough tunnelling mass: 0.42 electron masses
WKB exponent, trap to channel: 17.1
WKB exponent, trap to gate: 36.3
Gate-to-channel tunnelling ratio: 4.4e-09
Energy scale kT times that ratio: 1.1e-07 meV
\end{verbatim}
